# Margin comments on the Parker formula

**The result.** Two identical homonuclear rotors meet in a plane. Both are at rest in rotation before the encounter. They repel exponentially, and the orientation-independent part of their interaction has a well of depth $k_BT^*$. Through first order in $T^*/T$, the rotational collision number is

$$Z_{\rm rot}(T)=\frac{Z_\infty}{1+\dfrac{\pi^{3/2}}{2}\left(\dfrac{T^*}{T}\right)^{1/2}+\left(\dfrac{\pi^2}{4}+2\right)\dfrac{T^*}{T}} .$$

## Comments on the statement

**1. "Exponential repulsion and a well."** Let $r$ be the distance between the centres and $\theta_1,\theta_2$ the angles of the rotor axes to the line of centres. The potential is

$$V=A\,[1+b(\cos2\theta_1+\cos2\theta_2)]\,e^{-\alpha r}-B\,e^{-\alpha r/2},\qquad A,B,\alpha>0 .$$

A half turn of a homonuclear rotor changes nothing, so odd harmonics of $\theta$ are absent. The model keeps the lowest even harmonic, in the repulsion alone. Its amplitude $b$ is small, and the energy transfer is sought to leading order in $b$.

Put $y=e^{-\alpha r/2}$. At $b=0$ the potential is $Ay^2-By$, with its minimum at $y=\tfrac12B/A$. The well depth is therefore

$$\varepsilon=\frac{(B/2)^2}{A}=k_BT^* ,\qquad B=2\sqrt{A\varepsilon}.$$

**2. "Collision number."** Let $t_c$ be the mean time between collisions of one molecule, and $E_r$ the mean rotational energy of one rotor. The translational temperature $T$ is held fixed. The convention is

$$\frac{dE_r}{dt}=\frac{E_r^{\rm eq}-E_r}{Z_{\rm rot}\,t_c},\qquad E_r^{\rm eq}=\tfrac12k_BT .$$

A planar rotor has one quadratic rotational term, which gives this $E_r^{\rm eq}$ by equipartition. At $E_r=0$ the left side equals $\langle\Delta E_r\rangle/t_c$, where $\langle\Delta E_r\rangle$ is the mean gain of one rotor per collision. Hence

$$Z_{\rm rot}=\frac{k_BT}{2\langle\Delta E_r\rangle}.$$

**3. "Averaged over collisions."** The centres approach head-on with relative speed $v$ at large distance, reduced mass $\mu$ and energy $E=\mu v^2/2$. Fast pairs meet more often in proportion to $v$, so the weight is $v\,e^{-\mu v^2/2k_BT}dv$. Since $v\,dv=dE/\mu$, the normalised weight is

$$\frac{e^{-E/k_BT}}{k_BT}\,dE .$$

All orientations are equally probable.

## First derivation: the classical path in time

**4. Why the unperturbed path suffices.** The torque on rotor 1 is

$$-\frac{\partial V}{\partial\theta_1}=2b\sin2\theta_1\,A e^{-\alpha r},$$

which is already of first order in $b$. Turning of the rotors and of the line of centres starts at first order too, so it alters the torque at second order. The angular momentum gained is therefore, to first order,

$$\Delta L=2b\sin2\theta_1\,J,\qquad J=\int_{-\infty}^{\infty}A e^{-\alpha r(t)}dt ,$$

with $r(t)$ taken at $b=0$ and $\theta_1$ fixed.

**5. The path in closed form.** Let $u=1/y=e^{\alpha r/2}$. Then $\dot u=\tfrac{\alpha}{2}u\dot r$, and energy conservation becomes

$$\dot u^2=\Omega^2\left(u^2+\frac{2\sqrt{A\varepsilon}}{E}\,u-\frac{A}{E}\right),\qquad \Omega=\frac{\alpha v}{2}.$$

Completing the square gives the path with its turning point at $t=0$:

$$u(t)=\frac{\sqrt A}{E}\left(\sqrt{E+\varepsilon}\,\cosh\Omega t-\sqrt\varepsilon\right).$$

**6. The impulse integral.** Because $Ae^{-\alpha r}=A/u^2$, the substitution $\eta=\Omega t$ gives

$$J=\frac{E^2}{\Omega}\int_{-\infty}^{\infty}\frac{d\eta}{(p\cosh\eta-g)^2},\qquad p=\sqrt{E+\varepsilon},\quad g=\sqrt\varepsilon .$$

Start with the first power. With $h=\tanh(\eta/2)$,

$$\int_{-\infty}^{\infty}\frac{d\eta}{p\cosh\eta-g}=2\int_{-1}^{1}\frac{dh}{(p-g)+(p+g)h^2}=\frac{2}{\sqrt{p^2-g^2}}\left(\frac\pi2+\arcsin\frac gp\right).$$

The last step uses $2\arctan\sqrt{(p+g)/(p-g)}=\pi/2+\arcsin(g/p)$. Differentiate with respect to $g$ at fixed $p$, then set $p^2-g^2=E$. The integral of the second power is

$$\frac2E\left[1+x\left(\frac\pi2+\arctan x\right)\right],\qquad x=\sqrt{\varepsilon/E},$$

because $\arcsin(g/p)=\arctan x$. Therefore

$$J=\frac{2\mu v}{\alpha}\left[1+x\left(\frac\pi2+\arctan x\right)\right].$$

At $\varepsilon=0$ the bracket is 1, and $\alpha J=2\mu v$ is the momentum reversal of the bounce.

**7. Energy and the prefactor.** The gain is $\Delta L^2/2I$, with $I$ the moment of inertia. The mean of $\sin^22\theta_1$ is $1/2$, so the orientation average is $b^2J^2/I$. With $\mu v^2=2E$,

$$\overline{\Delta E_r}=\frac{8b^2\mu E}{\alpha^2I}\left[1+x\left(\frac\pi2+\arctan x\right)\right]^2 .$$

Write $w=E/k_BT$ and $\sigma=\sqrt{T^*/T}$, so that $x=\sigma/\sqrt w$. The definition of $Z_{\rm rot}$ and the thermal weight then give

$$Z_{\rm rot}=\frac{Z_\infty}{G(\sigma)},\qquad Z_\infty=\left(\frac{\alpha}{4b}\right)^2\frac{I}{\mu},$$

$$G(\sigma)=\int_0^\infty e^{-w}\left[\sqrt w+\sigma\left(\frac\pi2+\arctan\frac{\sigma}{\sqrt w}\right)\right]^2dw .$$

For rotors of mass $M$ and bond length $d$, $I=Md^2/4$ and $\mu=M/2$. Hence $Z_\infty=\tfrac12(\alpha d/4b)^2$, which does not depend on $T$.

**8. The second-order coefficient.** Expand the square with $x=\sigma/\sqrt w$:

$$w+\pi\sigma\sqrt w+\frac{\pi^2}{4}\sigma^2+2\sigma\sqrt w\arctan x+\pi\sigma^2\arctan x+\sigma^2\arctan^2x .$$

The fourth term is a cross term between the bounce and the attraction. For small $x$ it tends to $2\sigma\sqrt w\,x=2\sigma^2$, the same order as $\pi^2\sigma^2/4$. The integrals needed are

$$\int_0^\infty e^{-w}w\,dw=1,\qquad \int_0^\infty e^{-w}\sqrt w\,dw=\frac{\sqrt\pi}{2},\qquad \int_0^\infty e^{-w}dw=1 .$$

They yield

$$G(\sigma)=1+\frac{\pi^{3/2}}2\sigma+\left(\frac{\pi^2}4+2\right)\sigma^2+R(\sigma).$$

**9. Why slow collisions do not spoil the expansion.** At small $w$ the quantity $x$ is large, so the remainder needs a bound.

- Replacing the fourth term by $2\sigma^2$ overstates it by $2\sigma^2(1-\arctan x/x)$. This lies between 0 and $2\sigma^2x$, because $1-\arctan x/x$ exceeds neither 1 nor $x^2/3$.
- The fifth term lies between 0 and $\pi\sigma^2x$.
- The sixth lies between 0 and $\tfrac\pi2\sigma^2x$, since $\arctan x$ exceeds neither $x$ nor $\pi/2$.

With $\int_0^\infty e^{-w}w^{-1/2}dw=\sqrt\pi$, these bounds give

$$-2\sqrt\pi\,\sigma^3\le R(\sigma)\le\tfrac32\pi^{3/2}\sigma^3 .$$

So $R$ is of order $(T^*/T)^{3/2}$. Dropping it gives the Parker formula. After division by $\sigma^3$, the fifth term alone survives as $\sigma\to0$, so by dominated convergence $R(\sigma)/\sigma^3\to\pi^{3/2}$. For small enough $T^*/T$, the truncated formula thus lies above $Z_\infty/G$. $\square$

## Second derivation: the quantum reflection phase

**10. Fixed orientations make a one-dimensional problem.** Take the same potential, definition of $Z_{\rm rot}$ and thermal weight, but describe the approach by a wave. During the impact the rotational kinetic energy and the turning of the line of centres are left out. The angles are then parameters, and the repulsion has strength

$$\mathcal A(\theta_1,\theta_2)=A[1+b(\cos2\theta_1+\cos2\theta_2)] .$$

Let $a=\alpha/2$ and $\hbar k=\sqrt{2\mu E}$. Define

$$z=z_0e^{-ar},\quad z_0=\frac{2\sqrt{2\mu\mathcal A}}{\hbar a},\quad \kappa=\frac ka,\quad \lambda=\frac{\sqrt{2\mu}\,B}{2\hbar a\sqrt{\mathcal A}} .$$

The Schrödinger equation for the radial wave $\phi$ becomes

$$\left(z\frac{d}{dz}\right)^2\phi=\left(\frac{z^2}{4}-\lambda z-\kappa^2\right)\phi .$$

**11. Selecting the reflected wave.** Two solutions are

$$f_\pm=e^{-z/2}z^{\pm i\kappa}\,{}_1F_1\!\left(\tfrac12\pm i\kappa-\lambda;\,1\pm2i\kappa;\,z\right).$$

Deep in the repulsion, $z\to\infty$, both grow as

$$\frac{\Gamma(1\pm2i\kappa)}{\Gamma(\frac12\pm i\kappa-\lambda)}\,e^{z/2}z^{-\lambda-1/2}.$$

The physical wave $c_+f_++c_-f_-$ must decay there, so the growing parts cancel:

$$\frac{c_-}{c_+}=-\frac{\Gamma(1+2i\kappa)\,\Gamma(\frac12-i\kappa-\lambda)}{\Gamma(1-2i\kappa)\,\Gamma(\frac12+i\kappa-\lambda)} .$$

At large $r$, $z\to0$. With time factor $e^{-iEt/\hbar}$, $f_+$ contains the incoming wave $e^{-ikr}$ and $f_-$ the outgoing wave $e^{ikr}$. The ratio of outgoing to incoming amplitude is $e^{i\chi}$, with

$$\chi=\pi+2\arg\Gamma(1+2i\kappa)-2\arg\Gamma(\tfrac12+i\kappa-\lambda)-2\kappa\ln z_0 .$$

**12. From phase to rotational energy.** Before the impact the rotor state is constant in $\theta_1$ and $\theta_2$. Afterwards it is that constant times $e^{i\chi(\theta_1,\theta_2)}$. Since $L_1=-i\hbar\,\partial/\partial\theta_1$, the mean energy of rotor 1 is

$$\overline{\Delta E_r}=\frac{\hbar^2}{2I}\,\overline{\left(\frac{\partial\chi}{\partial\theta_1}\right)^2}.$$

The phase depends on the angle through $\mathcal A$. To first order in $b$, $\partial\ln\mathcal A/\partial\theta_1=-2b\sin2\theta_1$. At fixed $B$ and $E$, $\lambda\propto\mathcal A^{-1/2}$ and $z_0\propto\mathcal A^{1/2}$. With $\psi$ the digamma function,

$$\frac{\partial\chi}{\partial\ln\mathcal A}=-\left[\kappa+\lambda\,{\rm Im}\,\psi\!\left(\tfrac12-\lambda+i\kappa\right)\right].$$

**13. The classical limit produces the arctangent.** Evaluate at $b=0$, where $\hbar\kappa=2\sqrt{2\mu E}/\alpha$ and $\hbar\lambda=2\sqrt{2\mu\varepsilon}/\alpha$. As $\hbar\to0$ at fixed $E$ and $\varepsilon$, both numbers grow while their ratio stays fixed. Then $\psi(\frac12+\zeta)-\ln\zeta\to0$ for $\zeta=-\lambda+i\kappa$, and

$${\rm Im}\,\psi\to\arg(-\lambda+i\kappa)=\frac\pi2+\arctan\frac\lambda\kappa .$$

Consequently

$$\hbar\left|\frac{\partial\chi}{\partial\ln\mathcal A}\right|\to\frac{2\sqrt{2\mu}}{\alpha}\left[\sqrt E+\sqrt\varepsilon\left(\frac\pi2+\arctan\sqrt{\frac\varepsilon E}\right)\right].$$

Inserting this in the mean energy of rotor 1, with mean $1/2$ for $\sin^22\theta_1$, gives

$$\overline{\Delta E_r}=\frac{8b^2\mu}{\alpha^2I}\left[\sqrt E+\sqrt\varepsilon\left(\frac\pi2+\arctan\sqrt{\frac\varepsilon E}\right)\right]^2 .$$

**14. The thermal average by differentiation.** Put $E=wk_BT$, $\varepsilon=\sigma^2k_BT$ and

$$q(w,\sigma)=\sqrt w+\sigma\left(\frac\pi2+\arctan\frac\sigma{\sqrt w}\right).$$

The weight of comment 3 gives $\langle\Delta E_r\rangle=(8b^2\mu k_BT/\alpha^2I)\,G$ with $G(\sigma)=\int_0^\infty e^{-w}q^2dw$. Two derivatives are needed:

$$\frac{\partial q}{\partial\sigma}=\frac\pi2+\arctan\frac\sigma{\sqrt w}+\frac{\sigma\sqrt w}{w+\sigma^2},\qquad \frac{\partial^2q}{\partial\sigma^2}=\frac{2w^{3/2}}{(w+\sigma^2)^2}.$$

The first is bounded, and the second is at most $2/\sqrt w$. Both differentiations may therefore be taken under the integral, down to $\sigma=0$:

$$G(0)=1,\qquad G'(0)=\int_0^\infty e^{-w}\pi\sqrt w\,dw=\frac{\pi^{3/2}}2,$$

$$\frac{G''(0)}2=\int_0^\infty e^{-w}\left[\frac{\pi^2}4+\sqrt w\,\frac2{\sqrt w}\right]dw=\frac{\pi^2}4+2 .$$

Taylor's theorem in $\sigma=\sqrt{T^*/T}$ and $Z_{\rm rot}=k_BT/(2\langle\Delta E_r\rangle)$ give the Parker formula with $Z_\infty=(\alpha/4b)^2I/\mu$. $\square$

**15. "Rises to $Z_\infty$."** Both temperature-dependent terms of the denominator are positive and fall as $T$ grows. So $Z_{\rm rot}$ rises monotonically and tends to $Z_\infty$. The untruncated ratio $Z_\infty/G$ does the same, because $q$ increases with $\sigma$ at every $w>0$.

## What each route assumes

**16. Shared premises.** Both routes take planar head-on encounters, rotors initially at rest, random orientations and a thermal distribution of relative speed. Both use the potential of comment 1, leading order in $b$, and small $T^*/T$.

**17. The classical route.** It assumes Newtonian motion of centres and rotors. Fixed orientation during the impact follows there from first order in $b$.

**18. The quantum route.** It assumes a rotationless initial state and omits rotational motion during the impact. It takes $\hbar\to0$ at each energy before the thermal average.

## Comment on numbers

**19. Hot air as a model gas.** Represent air in a wafer oxidation furnace, or in a discharge afterglow, by one homonuclear species at 1500 K. The assumed parameters are $T^*=$ 90 K, $\alpha=$ 40 nm⁻¹, $d=$ 0.11 nm, $b=$ 0.2 and $M=$ 28 amu. They give $Z_\infty=$ 15.1.

| $T$ (K) | Parker formula | $Z_\infty/G$, untruncated |
|---|---|---|
| 500 | 5.07 | 4.57 |
| 1500 | 7.76 | 7.49 |
| 4500 | 10.2 | 10.1 |

In each row the truncated formula lies above the untruncated ratio, and the relative gap shrinks as $T$ rises.

With an assumed collision interval of 0.5 ns, the relaxation time $Z_{\rm rot}t_c$ from the Parker formula at 1500 K is 3.88 ns.

At $E=k_BT$ for the same temperature, $\kappa=$ 14.7 and $\lambda=$ 3.60. The bracket in $\partial\chi/\partial\ln\mathcal A$ then differs from its classical limit by a relative amount of 1.4 × 10⁻⁵.